\section*{Surface stress of an Al(111) slab: solution key}

\subsection*{Question}

A slab of $N$ relaxed (111) layers of aluminium has two equivalent faces. It stands in a periodic supercell of in-plane area $A$ and height $L$, the rest of which is vacuum. The stress $\sigma_{ab}$ of the whole cell is known for several values of $N$.

\begin{enumerate}
\item[(a)] Relate the surface stress to the cell stress.
\item[(b)] Find the error caused by a small in-plane lattice error $\delta$.
\item[(c)] Express the biaxial modulus of the (111) plane in cubic elastic constants.
\item[(d)] Determine what the intercept of a straight-line fit against $N$ means when the slab shows quantum-size oscillations.
\item[(e)] Evaluate the results for a model Al(111) slab.
\end{enumerate}

\subsection*{Premises and conventions}

\begin{enumerate}
\item The indices $a,b$ run over the two in-plane directions, and $I_{ab}$ is the unit tensor in the plane. Tension is positive.
\item The lattice is static. The energy $E_N$ of the cell is a minimum with respect to the atomic positions at each in-plane lattice.
\item The vacuum separates the periodic images, so $E_N$ does not depend on $L$.
\item Strain increments $d\varepsilon_{ab}$ are symmetric and are measured from the current in-plane lattice. They are applied at fixed $L$. The cell stress is defined by
\begin{equation}
dE_N = A L\sum_{ab}\sigma_{ab}\,d\varepsilon_{ab}. \label{cell}
\end{equation}
\item The lattice error is defined by $a_\parallel=(1+\delta)a_{\mathrm{eq}}$, where $a_\parallel$ is the in-plane lattice parameter used and $a_{\mathrm{eq}}$ is that of the stress-free bulk crystal. Terms of order $\delta^2$ are dropped.
\item The surface stress of the slab has a limit as $N\to\infty$ at fixed $\delta$.
\end{enumerate}

\subsection*{(a) Surface stress and cell stress}

The forces on the atoms vanish. The layers above any plane parallel to the surface are therefore in equilibrium, and no external force acts on them. Hence no net force crosses the plane, and the traction on it is zero. The matching bulk reference is a crystal with the same in-plane lattice and zero traction on its (111) planes. Let $e$ be its energy per layer in the area $A$.

The surface energy $\gamma_N$ per unit area of one face is the excess over $N$ such layers, shared by two equivalent faces:
\begin{equation}
E_N = N e + 2\gamma_N A. \label{excess}
\end{equation}
The reference contains as many layers as the slab, so no choice of a geometrical slab thickness enters.

The surface stress $f_{ab}$ is the strain derivative of the excess energy of one face, per unit current area:
\begin{equation}
d(A\gamma_N)=A\sum_{ab}f_{ab}\,d\varepsilon_{ab}. \label{fdef}
\end{equation}
Since $dA=A\sum_{ab} I_{ab}\,d\varepsilon_{ab}$, this definition gives the Shuttleworth relation
\begin{equation}
f_{ab}=\gamma_N I_{ab}+\frac{\partial\gamma_N}{\partial\varepsilon_{ab}}. \label{shuttle}
\end{equation}

For the bulk reference, let $\tau_{ab}$ be the in-plane stress and $d'$ the layer spacing at the current lattice. One layer has the volume $Ad'$. The normal and shear tractions on the (111) planes are zero, so the relaxation of the spacing and any sliding of the layers do no work. This leaves
\begin{equation}
de = A d'\sum_{ab}\tau_{ab}\,d\varepsilon_{ab}. \label{bulk}
\end{equation}

Differentiate (\ref{excess}), insert (\ref{cell}), (\ref{fdef}) and (\ref{bulk}), and compare the coefficients of $d\varepsilon_{ab}$:
\begin{equation}
A L\,\sigma_{ab}=N A d'\,\tau_{ab}+2f_{ab}A.
\end{equation}
Division by twice the area $A$ gives
\begin{equation}
\frac{L}{2}\,\sigma_{ab}=f_{ab}+\frac{1}{2}N d'\,\tau_{ab}. \label{master}
\end{equation}
If the in-plane lattice is that of the stress-free bulk, then $\tau_{ab}=0$ and
\begin{equation}
f_{ab}=\frac{L}{2}\,\sigma_{ab}. \label{ideal}
\end{equation}
The factor $L$ converts force per area of the cell side into force per length, and the factor $1/2$ assigns half of it to each face.

The (111) face has a threefold axis. A symmetric in-plane tensor that is unchanged by rotations through one third of a turn equals its average over the three rotations. That average is half its trace times $I_{ab}$. Hence $f_{ab}=f\,I_{ab}$ and $\sigma_{ab}=\sigma\,I_{ab}$, and one number $f$ suffices.

\subsection*{(b) Effect of a lattice error}

For a small equal strain $\delta$ along both in-plane directions, linear elasticity gives
\begin{equation}
\tau_{ab}=M\delta\,I_{ab}, \label{mdef}
\end{equation}
where $M$ is the biaxial modulus at zero normal stress. To first order in $\delta$, the spacing $d'$ in (\ref{master}) may be replaced by its stress-free value $d$, because $\tau_{ab}$ is already of first order. The apparent surface stress $f^{\mathrm{app}}_N=L\sigma/2$ is then
\begin{equation}
f^{\mathrm{app}}_N=f_N(\delta)+\frac{1}{2}M\delta\,N d. \label{app}
\end{equation}

The first term is the surface stress at the lattice used. Separate it into its limit for a thick slab and a remainder $u_N$ that tends to zero as $N\to\infty$, and expand the limit:
\begin{equation}
f_N(\delta)=f+S\delta+u_N,\qquad S=\left.\frac{df_\infty}{d\delta}\right|_{\delta=0}. \label{split}
\end{equation}
Here $f$ is the surface stress of the thick slab at the correct lattice, and $S$ is its surface elastic coefficient for equal biaxial strain. Therefore
\begin{equation}
f^{\mathrm{app}}_N=(f+S\delta)+\beta N+u_N,\qquad \beta=\frac{1}{2}M\delta d. \label{line}
\end{equation}
Without $u_N$ the apparent value is linear in $N$. Its intercept is $f+S\delta$, the surface stress at the strained lattice. The value at the correct lattice follows after subtraction of $S\delta$.

\subsection*{(c) Biaxial modulus of the (111) plane}

Let $\mathbf n=(1,1,1)/\sqrt3$ be the surface normal in the cubic axes. With the strain $\delta$ in the plane and $\delta+q$ along $\mathbf n$, the strain tensor is $\delta\,\mathbf 1+q\,\mathbf n\mathbf n$. Each diagonal element equals $\delta+q/3$, and each off-diagonal element equals $q/3$. Hooke's law for a cubic crystal gives equal diagonal stresses $p$ and equal off-diagonal stresses $r$:
\begin{equation}
p=K\left(\delta+\frac q3\right),\qquad r=\frac{2}{3}C_{44}\,q,\qquad K=C_{11}+2C_{12}.
\end{equation}
This stress tensor maps $\mathbf n$ to $(p+2r)\mathbf n$, so there is no shear traction on the (111) plane. Zero normal traction requires $p+2r=0$, that is
\begin{equation}
K\left(\delta+\frac q3\right)+\frac43C_{44}\,q=0
\quad\Rightarrow\quad
q=-\frac{3\delta K}{K+4C_{44}}.
\end{equation}
A vector perpendicular to $\mathbf n$ is multiplied by $p-r$. With $p=-2r$ this in-plane stress is $-3r=-2C_{44}q$. Comparison with (\ref{mdef}) gives
\begin{equation}
M=\frac{6C_{44}(C_{11}+2C_{12})}{C_{11}+2C_{12}+4C_{44}}. \label{M}
\end{equation}

\subsection*{(d) Quantum-size oscillations and the intercept}

\textbf{Period.} Take free electrons between hard walls a distance $W$ apart, with the Fermi wave number $k_F$ held at its bulk value. The subband bottoms lie at the wave numbers $n\pi/W$ with $n=1,2,\dots$, and those with $n\le k_FW/\pi$ lie at or below the Fermi level. One more subband is reached whenever $W$ grows by $\pi/k_F$. A harmonic with this period has the phase $2k_FW$, which advances by $2k_Fd$ per added layer.

An fcc crystal with cube edge $a$ has four atoms per cube and the (111) spacing $d=a/\sqrt3$. With $z$ free electrons per atom the electron density is $4z/a^3$, and $k_F^3=3\pi^2(4z/a^3)$. Hence
\begin{equation}
k_Fd=\frac{(12\pi^2z)^{1/3}}{\sqrt3}. \label{kf}
\end{equation}
The model for the remainder keeps one harmonic, with an assumed $1/N$ envelope and zero phase offset:
\begin{equation}
u_N=\frac{B}{N}\cos(2k_Fd\,N). \label{osc}
\end{equation}

\textbf{Fit.} Let $y_i=f^{\mathrm{app}}_{N_i}$ for $m$ slabs with layer numbers $N_i$, and minimise $\sum_i(y_i-c-bN_i)^2$. Setting the derivatives with respect to $c$ and $b$ to zero gives
\begin{equation}
b=\frac{1}{Q}\sum_i(N_i-\bar N)\,y_i,\qquad c=\bar y-b\bar N,\qquad Q=\sum_i(N_i-\bar N)^2, \label{fit}
\end{equation}
where bars denote means over the $m$ slabs. The intercept is thus a weighted sum of the data:
\begin{equation}
c=\sum_iw_iy_i,\qquad w_i=\frac1m-\frac{\bar N(N_i-\bar N)}{Q}. \label{weights}
\end{equation}
Because $\sum_i(N_i-\bar N)=0$ and $\sum_i(N_i-\bar N)N_i=Q$, the weights obey $\sum_iw_i=1$ and $\sum_iw_iN_i=\bar N-\bar N=0$. Inserting (\ref{line}) therefore removes the bulk term:
\begin{equation}
c=f+S\delta+\sum_iw_iu_{N_i}. \label{intercept}
\end{equation}
The last term is the bias from the oscillation. With (\ref{osc}) and the triangle inequality it is bounded by
\begin{equation}
\left|\sum_iw_iu_{N_i}\right|\le |B|\sum_i\frac{|w_i|}{N_i}. \label{bound}
\end{equation}

\textbf{Correction.} By (\ref{line}), the fitted slope estimates the lattice error as $\delta_{\mathrm{fit}}=2b/(Md)$. If $S$ is known, the estimate of the surface stress at the correct lattice is
\begin{equation}
f_{\mathrm{est}}=c-S\,\delta_{\mathrm{fit}}=c-\frac{2Sb}{Md}. \label{est}
\end{equation}
Without oscillation, $b=\beta$ and $c=f+S\delta$, so $f_{\mathrm{est}}=f$ to first order in $\delta$.

\subsection*{(e) Numerical illustration: a model Al(111) slab}

The elastic constants are the compiled room-temperature values for Al listed by D.~N.~Blaschke: $C_{11}=$ 106.75 GPa, $C_{12}=$ 60.41 GPa and $C_{44}=$ 28.34 GPa. Equation (\ref{M}) gives $M=$ 114 GPa.

The other parameters are assumed and define the model: $d=$ 0.23 nm, $\delta=$ 0.2\,\%, $f=$ 1 N/m, $S=$ 5 N/m, $B=$ 0.3 N/m and $z=$ 3. The cell height is $L=$ 6 nm for every slab.

Equation (\ref{kf}) gives $k_Fd=$ 4.089. At whole $N$, a phase advance of $2k_Fd$ is equivalent to $2k_Fd-2\pi$, so the oscillation repeats every $\pi/(k_Fd-\pi)=$ 3.32 layers. The lattice error contributes the slope $\beta=$ 0.0261 N/m per layer.

Equations (\ref{line}) and (\ref{osc}) generate the following model data for $N=7$ to $16$, with $\sigma=2f^{\mathrm{app}}_N/L$.

\begin{center}
\begin{tabular}{ccc}
$N$ & $\sigma$ (GPa) & $f^{\mathrm{app}}_N$ (N/m)\\
\hline
7 & 0.409 & 1.226\\
8 & 0.396 & 1.187\\
9 & 0.413 & 1.238\\
10 & 0.434 & 1.301\\
11 & 0.429 & 1.286\\
12 & 0.435 & 1.305\\
13 & 0.457 & 1.370\\
14 & 0.460 & 1.379\\
15 & 0.461 & 1.382\\
16 & 0.479 & 1.436
\end{tabular}
\end{center}

The fit (\ref{fit}) to the ten slabs yields the slope $b=$ 0.0254 N/m per layer and the intercept $c=$ 1.0185 N/m. In (\ref{intercept}) the surface-elastic shift $S\delta$ is 0.0100 N/m, and the oscillation bias is 0.00845 N/m. The bound (\ref{bound}) on the magnitude of this bias is 0.108 N/m.

The slope gives $\delta_{\mathrm{fit}}=$ 0.195\,\%. With (\ref{est}) the corrected surface stress is
\begin{equation}
f_{\mathrm{est}}=\mbox{1.0087 N/m}.
\end{equation}

The assumed $f$ is overestimated by 0.436 N/m if the slab with $N=16$ is used alone. The intercept overestimates it by 0.0185 N/m, less than a tenth of that error. The correction for $S\delta$ reduces the error further, to 0.00871 N/m.